\section*{Inferring the Repulsion of Two Oxide Traps from Telegraph Noise}

\section{Problem}

Two electron traps lie in the oxide of a small silicon transistor, near the channel. Each holds either no extra electron or one. Whenever a trap captures or emits an electron the drain current jumps, and the current therefore switches among four levels, one for each pair of occupations $(n_1,n_2)$. The two traps give current steps of different height, so all four states can be identified.

At $T=300$ K and fixed gate bias, a long record gives the fractions of time
\begin{equation}
P_{00}=0.3,\qquad P_{10}=0.3,\qquad P_{01}=0.3,\qquad P_{11}=0.1 .
\label{data}
\end{equation}
The first index refers to trap 1 and the second to trap 2. The fractions add up to one.

(a) Estimate the interaction energy of the two trapped electrons by scaling. (b) Find it from equilibrium statistics, and state whether it is a repulsion. (c) Find the statistical error for a record of 100 s, if the traps exchange electrons with the channel at the rates $c_1=100$ s$^{-1}$ and $c_2=20$ s$^{-1}$ defined below. (d) Is the energy plausible for two charges a few nanometres apart?

\section{First estimate by scaling}

In thermal equilibrium a change of energy by $k_BT$ changes a probability by a factor $e\approx2.7$. Three of the states are equally probable, so there is no sign of an energy cost for filling either trap alone. The doubly filled state is rarer by a factor of 3, which is close to $e$. The extra energy should therefore be about one thermal energy,
\begin{equation}
U\sim k_BT\approx 26\ \text{meV},
\end{equation}
and positive, since the doubly filled state is the rare one.

\section{Exact solution of the two-trap model}

\subsection{Weights of the four states}

The channel is treated as one large reservoir with temperature $T$ and Fermi level $\mu$. When the traps take $N$ electrons and energy $E$ from it, its entropy changes by $-(E-\mu N)/T$, because $dS=(dE-\mu\,dN)/T$ at fixed volume. The number of reservoir microstates thus changes by the factor $\exp[-(E-\mu N)/k_BT]$. A trap state with degeneracy $g$ has a probability proportional to $g$ times this factor.

Let $\varepsilon_i$ be the energy of an electron in trap $i$ when the other trap is empty, and let the energy with both filled be $\varepsilon_1+\varepsilon_2+U$. This defines $U$; it is positive for repulsion. Let a filled trap have degeneracy $g_i$ relative to an empty one, and let the pair have $g_1g_2$. The last assumption holds if the spins of the two electrons are independent. With the effective levels
\begin{equation}
e_i=\varepsilon_i-\mu-k_BT\ln g_i ,
\label{levels}
\end{equation}
the degeneracies are absorbed, and
\begin{equation}
P_{n_1n_2}=\frac1Z\exp\left[-\frac{e_1n_1+e_2n_2+Un_1n_2}{k_BT}\right].
\label{weights}
\end{equation}
The constant $Z$ makes the probabilities add up to one.

\subsection{Eliminating the levels}

Division by $P_{00}=1/Z$ removes $Z$:
\begin{align}
\frac{P_{10}}{P_{00}}&=e^{-e_1/k_BT},\qquad
\frac{P_{01}}{P_{00}}=e^{-e_2/k_BT},\label{single}\\
\frac{P_{11}}{P_{00}}&=e^{-e_1/k_BT}\,e^{-e_2/k_BT}\,e^{-U/k_BT}
=\frac{P_{10}}{P_{00}}\,\frac{P_{01}}{P_{00}}\,e^{-U/k_BT}.
\end{align}
Multiplying the last line by $P_{00}^2$ gives $P_{11}P_{00}=P_{10}P_{01}e^{-U/k_BT}$. Hence
\begin{equation}
U=k_BT\ln\frac{P_{10}P_{01}}{P_{00}P_{11}} .
\label{U}
\end{equation}
For the data (\ref{data}),
\begin{equation}
U=25.852\ \text{meV}\times\ln\frac{0.3\times0.3}{0.3\times0.1}
=25.852\ \text{meV}\times1.0986=28.40\ \text{meV}.
\end{equation}
The interaction is repulsive.

Equation (\ref{single}) also gives $e_1=e_2=0$. If a filled trap has two spin orientations, (\ref{levels}) then places its energy $\varepsilon_i$ above the Fermi level by $k_BT\ln2=17.92$ meV. This offset does not enter $U$.

\subsection{Reading the result as a level shift}

Suppose that trap 1 is known to be empty. Trap 2 is then filled with probability $0.3/(0.3+0.3)=0.5$. If trap 1 is filled, the probability is $0.1/(0.3+0.1)=0.25$. The same numbers follow from the Fermi function
\begin{equation}
f(E)=\frac1{e^{E/k_BT}+1},
\end{equation}
since $f(0)=1/2$ and $f(U)=1/(3+1)=1/4$. The electron in trap 1 raises the level of trap 2 by $U$, and the odds of filling, $f/(1-f)=e^{-E/k_BT}$, fall from 1 to $1/3$.

\subsection{Why the total fillings do not suffice}

Each trap is filled for a fraction $p_1=p_2=0.3+0.1=0.4$ of the time. Independent traps would both be filled with probability $p_1p_2=0.16$, and one might try $k_BT\ln(p_1p_2/P_{11})=12.15$ meV as the interaction. To see what this quantity means, write the covariance of the occupations as
\begin{align}
P_{11}-p_1p_2&=P_{11}-(P_{10}+P_{11})(P_{01}+P_{11})\nonumber\\
&=P_{11}(1-P_{10}-P_{01}-P_{11})-P_{10}P_{01}\nonumber\\
&=P_{11}P_{00}-P_{10}P_{01}
=P_{11}P_{00}\left(1-e^{U/k_BT}\right).
\label{cov}
\end{align}
The last step uses (\ref{U}). The covariance is $0.03-0.09=-0.06$, and its sign is opposite to that of $U$. Dividing (\ref{cov}) by $-P_{11}$ and adding 1 gives
\begin{equation}
\frac{p_1p_2}{P_{11}}=1+P_{00}\left(e^{U/k_BT}-1\right)=1+0.3\times2=1.6 .
\end{equation}
This ratio tends to $e^{U/k_BT}$ when $P_{00}\to1$, that is, when both traps are nearly always empty. Here they are not. The fillings $p_1$ and $p_2$ have themselves been lowered by the repulsion, and comparison with their product hides part of it.

\section{Comparison of the estimate with the solution}

The scaling estimate $k_BT$ is 9\% below the solution $k_BT\ln3$, relative to the latter. The difference comes from replacing the observed factor 3 by $e$.

The estimate did so well because both effective levels coincide with the Fermi level. Let a change of gate bias lower both levels by $k_BT\ln2=17.92$ meV, with $U$ held fixed. Each trapped electron then gains a factor 2, and the weights $1,1,1,1/3$ become $1,2,2,4/3$. Their sum is $19/3$, so
\begin{equation}
P_{00}=\tfrac{3}{19},\qquad P_{10}=P_{01}=\tfrac{6}{19},\qquad P_{11}=\tfrac{4}{19}.
\end{equation}
The doubly filled state is now more probable than the empty one, and a glance at these two numbers would suggest attraction. Equation (\ref{U}) still gives the ratio $36/(3\times4)=3$ and the same $U$. The combination of all four probabilities separates the interaction from the positions of the levels.

Two limits complete the picture. For $U=0$ the ratio in (\ref{U}) is 1 and the traps are independent. For $U\gg k_BT$, with both effective levels kept near the Fermi level, the doubly filled state becomes so rare that a finite record may not contain it. The logarithm then has no finite value, and the record can set a lower limit on $U$ but cannot determine it.

\section{Telegraph dynamics and statistical error}

\subsection{The exchange rates drop out of the probabilities}

Let trap $i$ capture an electron at the rate $c_if(E)$ when empty and emit it at the rate $c_i[1-f(E)]$ when filled. Here $E=e_i$ if the other trap is empty and $E=e_i+U$ if it is filled. In equilibrium the forward and backward flows between two states must balance. For trap 1 this requires
\begin{equation}
\frac{P_{1n_2}}{P_{0n_2}}=\frac{c_1f(E)}{c_1[1-f(E)]}=e^{-(e_1+Un_2)/k_BT},
\end{equation}
which (\ref{weights}) satisfies for $n_2=0$ and $n_2=1$. The same holds for trap 2. All flows balance, so (\ref{weights}) is stationary. Every state can be reached from every other, so no other stationary distribution exists. The rates $c_i$ cancel: a slow and a fast trap obey the same formula.

\subsection{Error of a finite record}

The rates do matter for the precision. Number the states $00,10,01,11$ and set $s=(-1,1,1,-1)$, so that $U/k_BT=\sum_is_i\ln P_i$. A small error $\delta P_i$ in the measured fractions changes this sum by $\sum_is_i\,\delta P_i/P_i$. That is the time average of the quantity $g_i=s_i/P_i$ over the record, whose expectation vanishes because $\sum_iP_ig_i=\sum_is_i=0$.

For a record of length $t$ much longer than the correlation time, the variance of a time average is $(2/t)\int_0^\infty C(\tau)\,d\tau$, with $C$ the autocorrelation of $g$. Let $Q_{ij}$ be the rate from state $i$ to state $j\neq i$, and let $Q_{ii}$ be minus the total rate out of $i$. If the system starts in $i$, the expectation of $g$ after a time $\tau$ is $(e^{Q\tau}g)_i$, so $C(\tau)=\sum_iP_ig_i(e^{Q\tau}g)_i$. Define $h=\int_0^\infty e^{Q\tau}g\,d\tau$. Since $Qe^{Q\tau}g$ is the derivative of $e^{Q\tau}g$, which decays from $g$ to zero, $Qh=-g$. Therefore
\begin{equation}
\sigma_U^2=(k_BT)^2\,\frac2t\sum_iP_ig_ih_i,\qquad -Qh=g .
\label{error}
\end{equation}

With $f(0)=1/2$ and $f(U)=1/4$, the capture rates are 50 and 10 s$^{-1}$ for traps 1 and 2 if the other trap is empty, and 25 and 5 s$^{-1}$ if it is filled. The emission rates are 50 and 10 s$^{-1}$, and 75 and 15 s$^{-1}$, respectively. Adding a constant to all $h_i$ changes nothing in (\ref{error}), so $h_{00}=0$ may be chosen. The first three rows of $-Qh=g$ are, with $h$ in seconds,
\begin{align}
-50h_{10}-10h_{01}&=-\tfrac{10}3,\\
55h_{10}-5h_{11}&=\tfrac{10}3,\\
35h_{01}-25h_{11}&=\tfrac{10}3 .
\end{align}
The first gives $h_{01}=\frac13-5h_{10}$ and the second $h_{11}=11h_{10}-\frac23$. Insertion into the third yields $\frac{85}3-450h_{10}=\frac{10}3$, so that $h_{10}=\frac1{18}$, $h_{01}=\frac1{18}$ and $h_{11}=-\frac1{18}$. The fourth row, $90h_{11}-75h_{01}-15h_{10}=-10$, is satisfied. Since $P_ig_i=s_i$,
\begin{equation}
\sum_iP_ig_ih_i=\frac{1+1+1}{18}\ \text{s}=\frac16\ \text{s},\qquad
\sigma_U=k_BT\sqrt{\frac{2}{100}\times\frac16}=1.49\ \text{meV}.
\end{equation}
A simulation of 1000 records of 100 s with these rates gave a mean $U$ of 28.44 meV and a spread of 1.50 meV. An error of 1 meV needs a record of 223 s, because the error falls as $t^{-1/2}$.

\subsection{Equal current steps}

If both traps gave the same current step, the record would show three levels, and the time fractions would give only the sum $P_{10}+P_{01}=0.6$. Write the two fractions as $0.3\pm\delta$. Their product is $0.09-\delta^2$, which is largest at $\delta=0$. Thus 28.40 meV becomes an upper limit. A split into 0.4 and 0.2 gives 25.36 meV. At $\delta=\sqrt{0.06}\approx0.245$ the product equals $P_{00}P_{11}=0.03$ and $U$ vanishes; a still more uneven split means attraction. The three time fractions alone therefore do not establish a repulsion. The durations of the stays at the middle level contain more information. In the present model they follow two exponentials, with exit rates 55 s$^{-1}$ from state 10 and 35 s$^{-1}$ from state 01, and a sufficiently long record can in principle separate the two fractions. Because the two rates are close, the durations alone leave $\delta$ uncertain by about 0.3 after 100 s, and an uncertainty of 0.05 takes about 4500 s. The record also shows from which level each stay is entered and to which it exits. A stay entered from 00 is in state 10 with probability $50/60$, and one entered from 11 is in state 01 with probability $75/90$. State 10 exits to 00 with probability $50/55$, and state 01 exits to 11 with probability $25/35$. With this information added to the durations, 100 s fix $\delta$ to about 0.03 for the present rates. That corresponds to about 0.3 meV in $U$, less than the statistical error.

\section{Is the energy plausible?}

Place both traps at depth $z$ in the oxide, a lateral distance $r$ apart. First let the silicon contain no mobile charge. The potential of one charge $q$ in the oxide is then that of the charge plus an image of strength $bq$ at the mirror point, divided by $\epsilon_{\rm ox}$. In the silicon it is that of a charge $aq$ at the true position. On the interface both distances are equal, so continuity of the potential requires $(1+b)/\epsilon_{\rm ox}=a$. The normal field of the image has the opposite sign to that of the charge, so continuity of the displacement requires $1-b=\epsilon_{\rm si}a$. Eliminating $a$,
\begin{equation}
b=\frac{\epsilon_{\rm ox}-\epsilon_{\rm si}}{\epsilon_{\rm ox}+\epsilon_{\rm si}}
=\frac{3.9-11.7}{3.9+11.7}=-0.50 .
\end{equation}
The interaction energy of two electrons is
\begin{equation}
W(r)=\frac{e^2}{4\pi\epsilon_0\epsilon_{\rm ox}}
\left[\frac1r+\frac b{\sqrt{r^2+4z^2}}\right].
\label{W}
\end{equation}
The attraction of each electron to its own image belongs to $e_1$ and $e_2$. In the opposite idealization the channel screens as a perfect metal. The potential must then vanish on the interface, which gives $b=-1$.

With $e^2/4\pi\epsilon_0=1440.0$ meV nm, the prefactor is $1440.0/3.9=369.2$ meV nm. Setting $W=U$ requires the bracket to equal $28.40/369.2=0.0769$ nm$^{-1}$. For $z=1$ nm the solutions are
\begin{align}
b=-0.50:&\quad r=6.77\ \text{nm},\qquad 0.1477-0.0708=0.0769,\\
b=-1:&\quad r=2.64\ \text{nm},\qquad 0.379-0.302=0.077 .
\end{align}
A repulsion near 28 meV thus corresponds to a separation of a few nanometres. The probabilities alone do not fix the distance, since it depends on the screening and on the depth: for $b=-1$ it is 1.74 nm at $z=0.5$ nm and 3.91 nm at $z=2$ nm. A gate electrode carries further induced charge of opposite sign; it lowers $W$ at given $r$ and so reduces both distances. In a thin oxide this correction is large. With a metal gate 2 nm above the interface and $z=1$ nm, the repeated images bring the distances down to 2.31 and 1.85 nm, so the values without a gate are upper limits.

\section{The model beside a real transistor}

The permittivities are rough typical values for SiO$_2$ and silicon, and the depth and exchange rates are round values chosen for traps that the channel can reach by tunnelling. In real oxides the atoms around a trap also rearrange when it captures an electron, so $c_i$ can depend on the level position and on the occupation of the other trap. This changes the statistical error, but not the equilibrium formula (\ref{U}). Real devices depart from the assumptions in several ways, each sized here with the other settings held fixed.

\emph{Temperature.} For given probabilities $U$ is proportional to $T$. If the current heats the channel and traps by 10 K, the true $U$ is 0.95 meV larger than the value computed with 300 K.

\emph{Reading of the fractions.} If $P_{11}$ is 0.11 and the other three are rescaled equally, $U$ is 25.65 meV. The decimals of 28.40 meV therefore mean something only if the fractions in (\ref{data}) are taken as exact.

\emph{Drift.} Let both levels drift together by $x$, slowly compared with the exchange, with zero mean and standard deviation $\sigma$. A state with $N$ electrons has $\ln P=-Nx/k_BT-\ln Z(x)+\text{const}$. To second order its averaged probability changes by the relative amount $(\sigma^2/2k_B^2T^2)[(N-\bar N)^2-\mathrm{var}\,N]$. In $\ln(P_{10}P_{01}/P_{00}P_{11})$ these changes combine to
\begin{equation}
\frac{\sigma^2}{2k_B^2T^2}\left[2(1-\bar N)^2-\bar N^2-(2-\bar N)^2\right]
=-\frac{\sigma^2}{k_B^2T^2},
\end{equation}
so the apparent repulsion is reduced by about $\sigma^2/k_BT$. For $\sigma=5$ meV this is $25/25.852\approx1.0$ meV, and the full average gives an apparent 27.45 meV. Common drift fills and empties both traps together and so imitates attraction.

\emph{Exchange with the gate.} Let trap 1 also exchange electrons with the gate, at a tenth of $c_1$, with the gate Fermi level 500 meV below that of the channel. There is then no single reservoir, and (\ref{U}) loses its basis. The apparent value becomes 27.15 meV, and the four states are traversed in one sense more often than in the other, by 0.046 cycles per second. The direction of this shift depends on the rates. If $c_1$ is five times smaller while trap 2 is filled and $c_2$ three times larger while trap 1 is filled, the same emission to the gate raises the apparent value to 32.5 meV.

\emph{Spin.} If exchange puts the triplet of the pair at an energy $J$ above the singlet, the spin factor 4 of the doubly filled state is replaced by $1+3e^{-J/k_BT}$. With $U$ measured to the singlet, the apparent value is
\begin{equation}
U_{\rm app}=U-k_BT\ln\frac{1+3e^{-J/k_BT}}4 .
\end{equation}
For $J\ll k_BT$ the excess is $3J/4$. A rough estimate $J=1000\ \text{meV}\times e^{-2r/a}$, with orbital radius $a=0.3$ nm and the shorter distance $r=2.64$ nm, gives $J\approx2\times10^{-5}$ meV. This bare exponential omits a power-law prefactor. For two hydrogen-like orbitals at large distance $J\approx1.64\,(r/a)^{5/2}e^{-2r/a}$ in units of $e^2/4\pi\epsilon_0\epsilon_{\rm ox}a=1231$ meV, which gives about 0.01 meV. This is still negligible, but $J$ rises steeply, to about 0.8 meV at $r=1.85$ nm. For a pair so close that $J\gg k_BT$ the excess would be $k_BT\ln4=35.84$ meV. The same data would then mean $U=28.40-35.84=-7.44$ meV, an attraction.

For the separations found above, each of these departures, at the size assumed here, changes the inferred energy by a few meV at most and leaves its sign intact. The numerical output lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
Temperature: 300 K
Thermal energy kT: 25.852 meV
P00, P10, P01, P11: 0.3, 0.3, 0.3, 0.1
Ratio P10 P01/(P00 P11): 3.000
Natural log of ratio: 1.0986
Inferred repulsion U: 28.40 meV
Effective levels e1, e2: 0.00, 0.00 meV
Level offset for spin factor 2, kT ln 2: 17.92 meV
Total filling of each trap: 0.40, 0.40
Trap 2 filled if trap 1 empty: 0.500
Trap 2 filled if trap 1 filled: 0.250
Covariance of occupations: -0.060
Correlation coefficient: -0.250
Faulty estimate from marginals: 12.15 meV
U if single states were 0.4 and 0.2: 25.36 meV
Exchange rates c1, c2: 100, 20 1/s
Record length: 100 s
Statistical error of U, formula: 1.49 meV
Number of simulated records: 1000
Simulated mean of U: 28.44 meV
Simulated spread of U: 1.50 meV
Record length for 1 meV error: 223 s
Permittivities SiO2, Si: 3.9, 11.7
Trap depth in oxide: 1.0 nm
Coulomb constant e^2/(4 pi eps0): 1440.0 meV nm
Image factor b without mobile charge: -0.50
Trap distance, no mobile charge: 6.77 nm
Trap distance, perfectly screening channel: 2.64 nm
Change of U for 10 K heating: 0.95 meV
U if P11 is 0.11, others rescaled: 25.65 meV
Common level drift (standard deviation): 5.0 meV
Apparent U with this drift: 27.45 meV
Gate share of trap 1 exchange rate: 0.10 of c1
Gate Fermi level below channel: 500 meV
Apparent U with gate exchange: 27.15 meV
Net cycle rate with gate exchange: 0.046 1/s
Spin exchange prefactor (rough): 1000 meV
Orbital decay radius (rough): 0.3 nm
Spin exchange J at shorter distance: 2.3e-05 meV
Apparent U shift from this J: 1.7e-05 meV
Shift if locked in singlet, kT ln 4: 35.84 meV
\end{verbatim}
